# Exciton momentum settings and the magic angle of a GaAs microcavity: a program that tests the result

```python
"""Magic pump angle of a planar GaAs microcavity.

Result under test: two pump polaritons at k convert to a signal at 0 and an
idler at 2k when F(k) = E(0) + E(2k) - 2 E(k) = 0 on the lower branch.
For a parabolic photon and a flat exciton the only nonzero root obeys
  photon kinetic energy = sqrt(detuning^2 + Rabi^2) / 2.
The true cavity dispersion is solved by safeguarded Newton iteration.
Energies: meV. Wavevectors: 1/um. Angles: degrees in air.
Detuning = cavity energy at k=0 minus exciton energy; Rabi = 2 * coupling.
Depth = exciton energy minus lower-polariton energy.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar

HBARC = const.hbar * const.c / const.e * 1e9              # meV um
KINETIC = const.hbar**2 / (2 * const.m_e) / const.e * 1e15  # meV um^2
KB = const.k / const.e * 1e3                               # meV / K

# Rough typical values for a GaAs quantum-well microcavity
EXCITON = 1530.0
RABI = 7.0
COUPLING = RABI / 2
INDEX = 3.4
EXCITON_MASS = 0.3        # electron masses
LIGHT_HOLE_OFFSET = 12.0
LINEWIDTH = 0.3
PUMP_SHIFT = 0.1          # interaction strength times pump exciton density
BINDING = 10.0
COLD, WARM = 10.0, 50.0   # K
GAP_SLOPE, GAP_TEMPERATURE = 0.54, 200.0  # meV/K and K, Varshni form


def photon_detuning(k, delta):
    bottom = EXCITON + delta
    p = HBARC * k / INDEX
    return delta + p**2 / (np.sqrt(bottom**2 + p**2) + bottom)


def depth(k, delta):
    d = photon_detuning(k, delta)
    return 2 * COUPLING**2 / (d + np.hypot(d, RABI))


def photon_fraction(k, delta):
    d = photon_detuning(k, delta)
    return 0.5 * (1 - d / np.hypot(d, RABI))


def branch_slope(k, delta):
    photon_energy = EXCITON + photon_detuning(k, delta)
    return photon_fraction(k, delta) * (HBARC / INDEX)**2 * k / photon_energy


def mismatch(k, delta):
    return 2 * depth(k, delta) - depth(0.0, delta) - depth(2 * k, delta)


def mismatch_slope(k, delta):
    return 2 * (branch_slope(2 * k, delta) - branch_slope(k, delta))


def parabolic_root(delta):
    splitting = np.hypot(delta, RABI)
    return INDEX * np.sqrt((EXCITON + delta) * splitting) / HBARC


def magic_wavevector(delta):
    """Newton iteration kept inside a sign-changing bracket."""
    guess = parabolic_root(delta)
    low, high = 0.5 * guess, 2.0 * guess
    assert mismatch(low, delta) > 0 > mismatch(high, delta)
    k, history = 0.5 * (low + high), []
    for _ in range(60):
        value = mismatch(k, delta)
        history.append((k, value))
        step = value / mismatch_slope(k, delta)
        if abs(step) < 1e-12 * k:
            return k - step, history
        if value > 0:
            low = k
        else:
            high = k
        trial = k - step
        k = trial if low < trial < high else 0.5 * (low + high)
    raise RuntimeError("root search did not converge")


def air_angle(k, energy):
    return np.degrees(np.arcsin(HBARC * k / energy))


def make_branch(delta=0.0, index=INDEX, exciton=EXCITON,
                mass=np.inf, light_coupling=0.0, parabolic=False):
    """Lowest eigenvalue relative to the exciton, by diagonalization."""
    bottom = exciton + delta

    def branch(k):
        p = HBARC * k / index
        if parabolic:
            photon = delta + p**2 / (2 * bottom)
        else:
            photon = np.sqrt(bottom**2 + p**2) - exciton
        motion = KINETIC * k**2 / mass
        matrix = np.array([
            [photon, COUPLING, light_coupling],
            [COUPLING, motion, 0.0],
            [light_coupling, 0.0, LIGHT_HOLE_OFFSET + motion]])
        return np.linalg.eigvalsh(matrix)[0]
    return branch


def branch_mismatch(branch, k):
    return branch(0.0) + branch(2 * k) - 2 * branch(k)


def diagonalized_angle(branch, guess, exciton=EXCITON):
    k = brentq(lambda q: branch_mismatch(branch, q),
               0.6 * guess, 1.7 * guess, xtol=1e-12)
    return air_angle(k, exciton + branch(k))


def polynomial_wavevectors(delta):
    """All nonzero solutions, after eliminating k in favour of the depth."""
    d0 = delta / COUPLING
    v0 = (np.sqrt(d0**2 + 4) - d0) / 2
    big = 2 * EXCITON / COUPLING
    v = np.poly1d([1.0, 0.0])
    w = 2 * v - v0
    linear = ((1 - w*w) * w * v*v - 4 * (1 - v*v) * v * w*w
              + 3 * d0 * v*v * w*w)
    square = ((1 - w*w)**2 * v*v - 4 * (1 - v*v)**2 * w*w
              + 3 * d0**2 * v*v * w*w)
    roots = (linear + square * (1 / big)).roots
    good = [r.real for r in roots if abs(r.imag) < 1e-8
            and v0 / 2 < r.real < v0 * (1 - 1e-6)]
    result = []
    for root in good:
        photon = EXCITON + COUPLING * (1 / root - root)
        result.append(INDEX * np.sqrt(photon**2 - (EXCITON + delta)**2) / HBARC)
    return result


# Symbolic check of the factorization behind the parabolic root
x, r, s, d = sp.symbols("x r s d")
squared = sp.expand((2*x - r + 2*s)**2 - (r**2 + 8*d*x + 16*x**2))
squared = sp.expand(squared.subs(s**2, r**2 + 2*d*x + x**2))
assert sp.expand(squared - 4*(r - 2*x)*(r + x - s)) == 0

detunings = [-7.0, -3.5, 0.0, 3.5, 7.0]
table = []
for delta in detunings:
    exact_branch = make_branch(delta)
    simple_branch = make_branch(delta, parabolic=True)
    guess = parabolic_root(delta)
    # Parabolic law against root-finding on diagonalized energies
    found = brentq(lambda q: branch_mismatch(simple_branch, q),
                   0.6 * guess, 1.7 * guess, xtol=1e-12)
    assert abs(found / guess - 1) < 1e-9
    scan = np.array([branch_mismatch(simple_branch, q)
                     for q in np.linspace(0.05, 8, 400) * guess])
    assert np.count_nonzero(np.diff(np.sign(scan))) == 1
    # The splitting at the idler is twice the splitting at the pump
    rise = (HBARC * found / INDEX)**2 / (2 * (EXCITON + delta))
    pump_split = delta + rise - 2 * simple_branch(found)
    idler_split = delta + 4 * rise - 2 * simple_branch(2 * found)
    assert abs(idler_split / pump_split - 2) < 1e-8
    # Stable depth formula and Newton slope
    for k in (0.0, 0.7, 1.9, 4.0):
        assert abs(exact_branch(k) + depth(k, delta)) < 1e-10
    h = 1e-4
    numeric = (exact_branch(1.5 + h) - exact_branch(1.5 - h)) / (2 * h)
    assert abs(numeric - branch_slope(1.5, delta)) < 1e-6
    # Newton root against the complete list of polynomial roots
    k_magic, _ = magic_wavevector(delta)
    all_roots = polynomial_wavevectors(delta)
    assert len(all_roots) == 1
    assert abs(all_roots[0] / k_magic - 1) < 1e-8
    assert abs(branch_mismatch(exact_branch, k_magic)) < 1e-9
    table.append((delta, guess, k_magic,
                  air_angle(k_magic, EXCITON - depth(k_magic, delta))))

# Main example at zero detuning
k_pump, history = magic_wavevector(0.0)
signal, pump, idler = [EXCITON - depth(q, 0.0) for q in (0, k_pump, 2*k_pump)]
theta = air_angle(k_pump, pump)
assert HBARC * 2 * k_pump < idler
theta_idler = air_angle(2 * k_pump, idler)
branch = make_branch()

# Small- and large-wavevector limits of the mismatch
h = 0.01
curvature = 2 * (branch(h) - branch(0.0)) / h**2
assert curvature > 0
assert abs(mismatch(h, 0.0) / (curvature * h**2) - 1) < 1e-3
assert abs(mismatch(1e4, 0.0) / depth(0.0, 0.0) + 1) < 1e-3


# Independent search directly in the laboratory angle
def mismatch_at_angle(degrees):
    sine = np.sin(np.radians(degrees))
    k = brentq(lambda q: HBARC * q - (EXCITON + branch(q)) * sine, 0, 9,
               xtol=1e-13)
    return branch_mismatch(branch, k)


assert abs(brentq(mismatch_at_angle, 6, 25, xtol=1e-10) - theta) < 1e-7

# Inflection point of the branch, and curvature sign at the magic point
k_inflection = minimize_scalar(lambda q: -branch_slope(q, 0.0),
                               bounds=(0.3 * k_pump, 2 * k_pump),
                               method="bounded", options={"xatol": 1e-9}).x
h = 0.01
assert branch(k_pump + h) + branch(k_pump - h) - 2 * branch(k_pump) < 0
assert k_inflection < 0.97 * k_pump
theta_inflection = air_angle(k_inflection, EXCITON - depth(k_inflection, 0.0))

# Second root created by the finite exciton mass
heavy = make_branch(mass=EXCITON_MASS)
estimate = np.sqrt(EXCITON_MASS * depth(0.0, 0.0) / (2 * KINETIC))
k_second = brentq(lambda q: branch_mismatch(heavy, q),
                  0.7 * estimate, 1.4 * estimate)
assert abs(k_second / estimate - 1) < 0.01
assert HBARC * k_second > EXCITON + heavy(k_second)

# Exchange factor: one added signal boson costs twice one added pump boson
size = 7
lower = np.diag(np.sqrt(np.arange(1.0, size)), 1)
pump_mode = np.kron(lower, np.eye(size))
signal_mode = np.kron(np.eye(size), lower)


def contact_energy(n_pump, n_signal):
    state = np.zeros(size**2)
    state[n_pump * size + n_signal] = 1
    values = []
    for phase in 2 * np.pi * np.arange(8) / 8:
        field = pump_mode + np.exp(1j * phase) * signal_mode
        values.append(0.5 * np.linalg.norm(field @ (field @ state))**2)
    return np.mean(values)


base = contact_energy(3, 0)
assert abs(contact_energy(4, 0) - base - 3) < 1e-10
assert abs(contact_energy(3, 1) - base - 6) < 1e-10

# Exciton fractions against an eigenvector
d_pump = photon_detuning(k_pump, 0.0)
vector = np.linalg.eigh([[d_pump, COUPLING], [COUPLING, 0.0]])[1][:, 0]
assert abs(vector[0]**2 - photon_fraction(k_pump, 0.0)) < 1e-12


def shifted_mismatch(k):
    xs, xp, xi = [1 - photon_fraction(q, 0.0) for q in (0.0, k, 2 * k)]
    return mismatch(k, 0.0) + 2 * PUMP_SHIFT * (xs + xi - xp)


k_shifted = brentq(shifted_mismatch, 0.6 * k_pump, 1.7 * k_pump)
shifted_energy = (EXCITON - depth(k_shifted, 0.0)
                  + PUMP_SHIFT * (1 - photon_fraction(k_shifted, 0.0)))
change_interaction = air_angle(k_shifted, shifted_energy) - theta

# Other neglected effects, as changes of the pump angle
change_mass = diagonalized_angle(heavy, k_pump) - theta
change_light = diagonalized_angle(
    make_branch(light_coupling=COUPLING / np.sqrt(3)), k_pump) - theta
change_index = diagonalized_angle(
    make_branch(index=1.03 * INDEX), 1.03 * k_pump) - theta
exciton_drop = GAP_SLOPE * (WARM**2 / (WARM + GAP_TEMPERATURE)
                            - COLD**2 / (COLD + GAP_TEMPERATURE))
warm_exciton = EXCITON - exciton_drop
warm_guess = INDEX * np.sqrt(EXCITON * np.hypot(exciton_drop, RABI)) / HBARC
change_warm = diagonalized_angle(
    make_branch(delta=exciton_drop, exciton=warm_exciton),
    warm_guess, warm_exciton) - theta
h = 1e-3
angle_slope = (mismatch_at_angle(theta + h)
               - mismatch_at_angle(theta - h)) / (2 * h)
angle_tolerance = LINEWIDTH / abs(angle_slope)
photon_mass = INDEX**2 * EXCITON * 2 * KINETIC / HBARC**2

print(f"Exciton energy: {EXCITON:.1f} meV")
print(f"Rabi splitting: {RABI:.1f} meV; detuning: 0 meV")
print(f"Effective index: {INDEX:.2f}")
print(f"hbar*c: {HBARC:.4f} meV um")
print(f"Cavity photon mass: {photon_mass:.3e} electron masses")
print(f"Parabolic root: {parabolic_root(0.0):.6f} 1/um")
print("Newton history: k (1/um), mismatch F (meV)")
for number, (k, value) in enumerate(history):
    print(f"  {number}: {k:.9f}  {value:.3e}")
print(f"Magic wavevector: {k_pump:.6f} 1/um")
print(f"Signal energy: {signal:.4f} meV")
print(f"Pump energy: {pump:.4f} meV")
print(f"Idler energy: {idler:.4f} meV")
print(f"Pump vacuum wavelength: {2e3*np.pi*HBARC/pump:.2f} nm")
print(f"Magic pump angle: {theta:.3f} deg")
print(f"Idler angle: {theta_idler:.3f} deg")
print(f"Inflection wavevector: {k_inflection:.4f} 1/um")
print(f"Inflection angle: {theta_inflection:.3f} deg")
print("Detuning (meV), parabolic k, true k (1/um), angle (deg)")
for delta, guess, k, angle in table:
    print(f"  {delta:+.1f}  {guess:.5f}  {k:.5f}  {angle:.3f}")
print(f"Exciton mass used: {EXCITON_MASS:.2f} electron masses")
print(f"Second root with exciton mass: {k_second:.2f} 1/um")
print(f"Air light-cone edge at pump energy: {pump/HBARC:.3f} 1/um")
print(f"Angle change, exciton mass: {change_mass:+.5f} deg")
print(f"Light-hole offset: {LIGHT_HOLE_OFFSET:.1f} meV")
print(f"Angle change, light hole: {change_light:+.3f} deg")
print(f"Angle change, index +3 percent: {change_index:+.3f} deg")
print(f"Exciton drop, {COLD:.0f} to {WARM:.0f} K: {exciton_drop:.3f} meV")
print(f"Angle change, warming: {change_warm:+.3f} deg")
print(f"Pump interaction parameter U: {PUMP_SHIFT:.2f} meV")
print(f"Angle change, interaction: {change_interaction:+.3f} deg")
print(f"Mismatch slope at root: {angle_slope:.4f} meV/deg")
print(f"Linewidth: {LINEWIDTH:.2f} meV")
print(f"Angle tolerance from linewidth: +/-{angle_tolerance:.3f} deg")
print(f"Thermal energy at {COLD:.0f} K: {KB*COLD:.3f} meV")
print(f"Thermal energy at {WARM:.0f} K: {KB*WARM:.3f} meV")
print(f"Exciton binding energy used: {BINDING:.1f} meV")
print("all tests passed")
```

Printed output:

```
Exciton energy: 1530.0 meV
Rabi splitting: 7.0 meV; detuning: 0 meV
Effective index: 3.40
hbar*c: 197.3270 meV um
Cavity photon mass: 3.461e-05 electron masses
Parabolic root: 1.783147 1/um
Newton history: k (1/um), mismatch F (meV)
  0: 2.228933929  -6.321e-01
  1: 1.782619503  -4.483e-04
  2: 1.782284576  -4.209e-08
  3: 1.782284545  -8.882e-16
Magic wavevector: 1.782285 1/um
Signal energy: 1526.5000 meV
Pump energy: 1527.8348 meV
Idler energy: 1529.1697 meV
Pump vacuum wavelength: 811.50 nm
Magic pump angle: 13.308 deg
Idler angle: 27.386 deg
Inflection wavevector: 1.5803 1/um
Inflection angle: 11.779 deg
Detuning (meV), parabolic k, true k (1/um), angle (deg)
  -7.0  2.11567  2.11618  15.888
  -3.5  1.88329  1.88307  14.087
  +0.0  1.78315  1.78228  13.308
  +3.5  1.88760  1.88593  14.090
  +7.0  2.12538  2.12251  15.897
Exciton mass used: 0.30 electron masses
Second root with exciton mass: 117.33 1/um
Air light-cone edge at pump energy: 7.743 1/um
Angle change, exciton mass: +0.00536 deg
Light-hole offset: 12.0 meV
Angle change, light hole: +0.069 deg
Angle change, index +3 percent: +0.407 deg
Exciton drop, 10 to 50 K: 5.143 meV
Angle change, warming: +1.581 deg
Pump interaction parameter U: 0.10 meV
Angle change, interaction: +0.789 deg
Mismatch slope at root: -0.1762 meV/deg
Linewidth: 0.30 meV
Angle tolerance from linewidth: +/-1.702 deg
Thermal energy at 10 K: 0.862 meV
Thermal energy at 50 K: 4.309 meV
Exciton binding energy used: 10.0 meV
all tests passed
```
